**Lever and apex weights in force and force-gradient Kelvin detection**

The program compares a spherical apex (radius $R$, gap $z$) with a parallel-plate lever (area $A$, gap $h$). Force detection weights contact potentials by $C'$ and gradient detection by $C''$, so the lever-to-apex ratio changes by the quotient of the decay lengths $|C'|/C''$, which tends to $2z/h$ for $z\ll R$. It asserts that the image charges hold the sphere at constant potential, that the series derivatives agree with finite differences, and that the near-sphere laws and $2z/h$ hold in their limit. It also asserts that the null voltages agree with those from a sampled time signal and a numerical gradient, and that the frequency shift agrees with an integrated equation of motion. Further assertions cover the fringing solver, the lever's mode weights and the cone's force integral; the cone's cutoff remains an estimate. For the example, with the probe's deflection by the modulation neglected, the flat lever's relative weight falls from 2.81 to 0.0029, and the null voltage over a 0.5 V pad moves from 0.131 V to 0.4985 V. With the cone and a tilted, bending lever included, the two readings are about 0.22 V and 0.48 V for a pad of about 35 nm radius, since the estimate puts the whole cone over the surroundings' potential. Over a wider pad the gradient reading at this gap lies much closer to 0.5 V.

## Numerical check

```python
"""Why force-gradient Kelvin detection suppresses the cantilever's stray signal.

Result under test: with C(z) the probe-sample capacitance, force detection
weights a contact potential by C' and gradient detection by C''. The ratio
lever/apex is smaller in gradient detection by the factor
    (decay length of apex force) / (decay length of lever force),
where decay length = |C'|/C''. It tends to 2 z / h for a sphere (radius R,
gap z << R) and a parallel plate (area A, gap h = tip height + z).
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

eps0 = const.epsilon_0
nm, um = 1e-9, 1e-6

# Rough typical values: metal-coated silicon probe in air over a device pad
lever_length, lever_width, tip_height = 225 * um, 30 * um, 15 * um
radius, gap = 25 * nm, 10 * nm
spring, f0 = 3.0, 75e3
v_ac, v_pad, v_far = 1.0, 0.5, 0.0
tilt, cone_angle = np.radians(12.0), np.radians(15.0)
amplitude, temperature, barrier_ev = 5 * nm, 300.0, 5.0
area = lever_length * lever_width


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- sphere above a plane ----------
def sphere_images(z, R):
    """Image charges (potential = charge/distance, sphere at 1 V) and heights."""
    centre = R + z
    charges, heights = [R], [centre]
    while charges[-1] > 1e-17 * R:
        q, s = charges[-1], heights[-1]
        charges.append(q * R / (centre + s))
        heights.append(centre - R**2 / (centre + s))
    return np.array(charges), np.array(heights)


def sphere_capacitance(z, R):
    return 4 * np.pi * eps0 * sphere_images(z, R)[0].sum()


def sphere_derivatives(z, R):
    """C' and C'' from the hyperbolic series (its first term is constant)."""
    d = z / R
    alpha = np.log1p(d + np.sqrt(d * (d + 2)))
    n = np.arange(2, max(6, int(40 / alpha) + 2))
    s, c = np.sinh(n * alpha), np.cosh(n * alpha)
    sa, ca = np.sinh(alpha), np.cosh(alpha)
    g0, g1, g2 = 1 / s, -n * c / s**2, n**2 * (c**2 + 1) / s**3
    first = np.sum(ca * g0 + sa * g1)
    second = np.sum(sa * g0 + 2 * ca * g1 + sa * g2)
    return (4 * np.pi * eps0 * first / sa,
            4 * np.pi * eps0 * (second - first * ca / sa) / (R * sa**2))


def finite_differences(function, x, step):
    lo, mid, hi = function(x - step), function(x), function(x + step)
    return (hi - lo) / (2 * step), (hi - 2 * mid + lo) / step**2


# the images really make the sphere an equipotential at 1 V
charges, heights = sphere_images(gap, radius)
for polar in np.linspace(0, np.pi, 9):
    rho = radius * np.sin(polar)
    height = radius + gap + radius * np.cos(polar)
    potential = np.sum(charges / np.hypot(rho, height - heights)
                       - charges / np.hypot(rho, height + heights))
    assert close(potential, 1.0, 1e-9)

for z_test in (2 * nm, gap, 100 * nm):
    numeric = finite_differences(lambda z: sphere_capacitance(z, radius),
                                 z_test, 1e-3 * z_test)
    series = sphere_derivatives(z_test, radius)
    assert close(numeric[0], series[0], 1e-4)
    assert close(numeric[1], series[1], 1e-4)


# ---------- parallel-plate lever ----------
def plate_capacitance(z):
    return eps0 * area / (tip_height + z)


def plate_derivatives(z):
    h = tip_height + z
    return -eps0 * area / h**2, 2 * eps0 * area / h**3


numeric = finite_differences(plate_capacitance, gap, 5 * nm * 10 / 10)
assert close(numeric[0], plate_derivatives(gap)[0], 1e-4)
numeric = finite_differences(plate_capacitance, gap, 100 * nm)
assert close(numeric[1], plate_derivatives(gap)[1], 1e-3)

# near-sphere laws and the suppression 2z/h, in their limit z << R
R_big, z_small = 1000 * nm, 1 * nm
s1, s2 = sphere_derivatives(z_small, R_big)
assert close(s1, -2 * np.pi * eps0 * R_big / z_small, 0.01)
assert close(s2, 2 * np.pi * eps0 * R_big / z_small**2, 0.01)
n1, _ = finite_differences(plate_capacitance, z_small, 100 * nm)
_, n2 = finite_differences(plate_capacitance, z_small, 100 * nm)
assert close((n2 / s2) / (n1 / s1),
             2 * z_small / (tip_height + z_small), 0.01)

# the apex force never decays more slowly than over the length z
for ratio in np.logspace(-3, 2, 60):
    d1, d2 = sphere_derivatives(ratio * radius, radius)
    assert -d1 / d2 < ratio * radius

# ---------- example: weights and null voltages ----------
apex1, apex2 = sphere_derivatives(gap, radius)
lever1, lever2 = plate_derivatives(gap)
h = tip_height + gap
ratio_force, ratio_grad = lever1 / apex1, lever2 / apex2
suppression = ratio_grad / ratio_force
len_apex, len_lever = -apex1 / apex2, -lever1 / lever2


def null_voltage(ratio):
    return (v_pad + ratio * v_far) / (1 + ratio)


null_force, null_grad = null_voltage(ratio_force), null_voltage(ratio_grad)

# null voltages again, from a sampled time signal and a numerical gradient
phase = 2 * np.pi * np.arange(64) / 64


def force_in_time(z, v_dc):
    v = v_dc + v_ac * np.sin(phase)
    return 0.5 * (sphere_derivatives(z, radius)[0] * (v - v_pad)**2
                  + plate_derivatives(z)[0] * (v - v_far)**2)


def demodulated_force(v_dc):
    return 2 * np.mean(force_in_time(gap, v_dc) * np.sin(phase))


def demodulated_gradient(v_dc):
    dz = 0.01 * nm
    slope = (force_in_time(gap + dz, v_dc)
             - force_in_time(gap - dz, v_dc)) / (2 * dz)
    return 2 * np.mean(slope * np.sin(phase))


assert abs(brentq(demodulated_force, -2, 2) - null_force) < 1e-6
assert abs(brentq(demodulated_gradient, -2, 2) - null_grad) < 1e-6

# frequency shift from the equation of motion (time in units of 1/omega0)
v_test = 0.3


def motion(t, y):
    z = gap + y[0] * nm
    force = 0.5 * v_test**2 * (sphere_derivatives(z, radius)[0]
                               + plate_derivatives(z)[0])
    return [y[1], -y[0] + force / spring / nm]


def turning_point(t, y):
    return y[1]


turning_point.direction = -1
run = solve_ivp(motion, (0, 21 * np.pi), [0.1, 0.0], method="DOP853",
                rtol=1e-11, atol=1e-13, max_step=0.2, events=turning_point)
times = run.t_events[0]
times = times[times > 1.0]
period = (times[-1] - times[0]) / (len(times) - 1)
shift_motion = 2 * np.pi / period - 1
shift_formula = -0.5 * v_test**2 * (apex2 + lever2) / (2 * spring)
assert close(shift_motion, shift_formula, 0.015)

# gaps at which lever and apex carry equal weight
equal_force = brentq(lambda z: plate_derivatives(z)[0]
                     / sphere_derivatives(z, radius)[0] - 1, 0.5 * nm, 200 * nm)
equal_grad = brentq(lambda z: plate_derivatives(z)[1]
                    / sphere_derivatives(z, radius)[1] - 1, 10 * nm, 1000 * nm)


# ---------- neglected: fringing field of a flat strip ----------
def strip_capacitance(width, height, m=60):
    """Per length; thin strip over a plane, Chebyshev expansion of charge."""
    theta = (np.arange(m) + 0.5) * np.pi / m
    x, order = np.cos(theta), np.arange(m)
    cheb = np.cos(np.outer(theta, order))
    direct = cheb * np.r_[np.log(2), 1 / order[1:]]
    b = 2 * height / width
    image = 0.5 * np.log((x[:, None] - x[None, :])**2 + 4 * b**2)
    coeff = np.linalg.solve(direct + image @ cheb / m, np.ones(m))
    return 2 * np.pi * eps0 * coeff[0]


def fringe_factors(width, height, m=60):
    d1, d2 = finite_differences(lambda g: strip_capacitance(width, g, m),
                                height, 2e-3 * height)
    return (d1 / (-eps0 * width / height**2),
            d2 / (2 * eps0 * width / height**3))


assert close(strip_capacitance(1.0, 50.0), 2 * np.pi * eps0 / np.log(400), 1e-3)
assert abs(fringe_factors(40.0, 1.0, 240)[0] - 1) < 0.04
fringe_force, fringe_grad = fringe_factors(lever_width, h)

# ---------- neglected: bending mode shape and tilt ----------
beta = brentq(lambda b: np.cos(b) * np.cosh(b) + 1, 1.5, 2.2)
sigma = (np.cosh(beta) + np.cos(beta)) / (np.sinh(beta) + np.sin(beta))
nodes, weights = np.polynomial.legendre.leggauss(80)
xi, weights = (nodes + 1) / 2, weights / 2
shape = 0.5 * (np.cosh(beta * xi) - np.cos(beta * xi)
               - sigma * (np.sinh(beta * xi) - np.sin(beta * xi)))
mode_force, mode_grad = weights @ shape, weights @ shape**2

# the same weights from a Ritz calculation of the clamped-free beam
i = np.arange(6)
bend = (i + 2) * (i + 1)
stiff = np.outer(bend, bend) / (i[:, None] + i[None, :] + 1)
mass = 1 / (i[:, None] + i[None, :] + 5.0)
vector = eigh(stiff, mass)[1][:, 0]
ritz = sum(a * xi**(j + 2) for j, a in enumerate(vector)) / vector.sum()
assert close(weights @ ritz, mode_force, 1e-3)
assert close(weights @ ritz**2, mode_grad, 1e-3)

local_gap = h + lever_length * (1 - xi) * np.sin(tilt)
bent1 = -eps0 * area * (weights @ (shape / local_gap**2))
bent2 = 2 * eps0 * area * (weights @ (shape**2 / local_gap**3))
numeric = finite_differences(
    lambda q: eps0 * area * (weights @ (1 / (local_gap + q * shape))),
    0.0, 100 * nm)
assert close(numeric[0], bent1, 1e-3) and close(numeric[1], bent2, 1e-3)

# ---------- neglected: cone between apex and lever (estimate) ----------
angular = quad(lambda t: 1 / np.sin(t), cone_angle, np.pi / 2)[0]
kappa = 1 / np.log(np.tan(cone_angle / 2))**2
cutoff = gap + radius
cone1 = -2 * np.pi * eps0 * kappa * np.log(tip_height / cutoff)
cone2 = 2 * np.pi * eps0 * kappa / cutoff
# pressure eps0 E^2/2 on the plane, integrated over log r, for 1 V
pull = quad(lambda u: np.pi * eps0 * np.exp(2 * u)
            * (1 / (np.exp(u) * angular))**2,
            np.log(cutoff), np.log(tip_height))[0]
assert close(-0.5 * cone1, pull, 1e-6)
cone_grad_low = 2 * np.pi * eps0 * kappa / (gap + 2 * radius) / apex2
cone_grad_high = 2 * np.pi * eps0 * kappa / (gap + radius / 2) / apex2
full_force = null_voltage((cone1 + bent1) / apex1)
full_grad = null_voltage((cone2 + bent2) / apex2)

# ---------- neglected: finite amplitude, deflection, heat, tunnelling ----------
angle = 2 * np.pi * np.arange(200) / 200
swing = np.array([sphere_derivatives(gap + amplitude * np.cos(a), radius)[0]
                  for a in angle])
amplitude_factor = 2 * np.mean(swing * np.cos(angle)) / amplitude / apex2
v_peak = v_ac + abs(v_pad)
deflection = 0.5 * v_peak**2 * abs(apex1 + lever1) / spring
softening = 0.5 * v_peak**2 * (apex2 + lever2) / spring
thermal = np.sqrt(const.k * temperature / spring)
mean_barrier = (barrier_ev - v_peak / 2) * const.e
tunnel_log10 = (-2 * gap * np.sqrt(2 * const.m_e * mean_barrier)
                / const.hbar / np.log(10))
assert softening < 0.05 and deflection < 0.05 * gap

# ---------- output ----------
print("INPUTS (rough typical values)")
print(f"lever length, width: {lever_length/um:.0f}, {lever_width/um:.0f} um")
print(f"tip height: {tip_height/um:.0f} um; lever gap h: {h/um:.2f} um")
print(f"apex radius, apex gap: {radius/nm:.0f}, {gap/nm:.0f} nm")
print(f"spring constant: {spring:.1f} N/m; resonance: {f0/1e3:.0f} kHz")
print(f"ac voltage, pad, surroundings: {v_ac:.1f}, {v_pad:.1f}, {v_far:.1f} V")
print("APEX AND FLAT LEVER")
print(f"force signal per volt, apex: {-apex1*v_ac*1e12:.1f} pN/V")
print(f"force signal per volt, lever: {-lever1*v_ac*1e12:.1f} pN/V")
print(f"gradient signal per volt, apex: {apex2*v_ac*1e3:.3f} (mN/m)/V")
print(f"gradient signal per volt, lever: {lever2*v_ac*1e3:.5f} (mN/m)/V")
print(f"frequency signal, apex: {f0*apex2*v_ac/(2*spring):.1f} Hz/V")
print(f"decay length, apex: {len_apex/nm:.2f} nm")
print(f"decay length, lever: {len_lever/nm:.0f} nm")
print(f"lever/apex ratio, force: {ratio_force:.3f}")
print(f"lever/apex ratio, gradient: {ratio_grad:.5f}")
print(f"suppression, full sphere: {suppression:.3e}")
print(f"suppression, 2z/h: {2*gap/h:.3e}")
near1 = 2 * np.pi * eps0 * radius / gap
print(f"near-sphere law / full sphere, force: {near1/-apex1:.3f}")
print(f"near-sphere law / full sphere, gradient: {near1/gap/apex2:.3f}")
print(f"null voltage, force: {null_force:.4f} V")
print(f"null voltage, gradient: {null_grad:.4f} V")
print(f"error of null, force: {(null_force-v_pad)*1e3:.1f} mV")
print(f"error of null, gradient: {(null_grad-v_pad)*1e3:.2f} mV")
print(f"equal-weight gap, force: {equal_force/nm:.2f} nm")
print(f"equal-weight gap, gradient: {equal_grad/nm:.1f} nm")
print("CHECK OF FREQUENCY SHIFT (relative, at test voltage)")
print(f"test voltage: {v_test:.1f} V; from motion: {shift_motion:.4e}")
print(f"from -F'/(2k): {shift_formula:.4e}")
print("NEGLECTED EFFECTS")
print(f"fringing factor, force, gradient: {fringe_force:.3f}, {fringe_grad:.3f}")
print(f"mode weight, force, gradient: {mode_force:.4f}, {mode_grad:.4f}")
print(f"lever tilt: {np.degrees(tilt):.0f} deg")
print(f"tilted bending lever/apex, force: {bent1/apex1:.3f}")
print(f"tilted bending lever/apex, gradient: {bent2/apex2:.2e}")
print(f"cone half-angle: {np.degrees(cone_angle):.0f} deg; kappa: {kappa:.4f}")
print(f"cone/apex, force: {cone1/apex1:.3f}")
print(f"cone/apex, gradient: {cone2/apex2:.4f}")
print(f"  for cutoff z+2R and z+R/2: {cone_grad_low:.4f}, {cone_grad_high:.4f}")
print(f"null with cone and tilted lever, pad radius z+R, force: {full_force:.3f} V")
print(f"null with cone and tilted lever, pad radius z+R, gradient: {full_grad:.3f} V")
print(f"amplitude {amplitude/nm:.0f} nm: apex gradient times "
      f"{amplitude_factor:.3f}")
print(f"peak voltage: {v_peak:.1f} V; mean field: {v_peak/gap/1e8:.2f} MV/cm")
print(f"static deflection at peak voltage: {deflection/nm:.3f} nm")
print(f"gradient/spring constant at peak voltage: {softening:.2e}")
print(f"thermal rms motion at {temperature:.0f} K: {thermal/nm:.4f} nm")
print(f"log10 tunnelling probability, {barrier_ev:.0f} eV barrier: "
      f"{tunnel_log10:.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values)
lever length, width: 225, 30 um
tip height: 15 um; lever gap h: 15.01 um
apex radius, apex gap: 25, 10 nm
spring constant: 3.0 N/m; resonance: 75 kHz
ac voltage, pad, surroundings: 1.0, 0.5, 0.0 V
APEX AND FLAT LEVER
force signal per volt, apex: 94.5 pN/V
force signal per volt, lever: 265.3 pN/V
gradient signal per volt, apex: 12.098 (mN/m)/V
gradient signal per volt, lever: 0.03535 (mN/m)/V
frequency signal, apex: 151.2 Hz/V
decay length, apex: 7.81 nm
decay length, lever: 7505 nm
lever/apex ratio, force: 2.806
lever/apex ratio, gradient: 0.00292
suppression, full sphere: 1.041e-03
suppression, 2z/h: 1.332e-03
near-sphere law / full sphere, force: 1.471
near-sphere law / full sphere, gradient: 1.150
null voltage, force: 0.1314 V
null voltage, gradient: 0.4985 V
error of null, force: -368.6 mV
error of null, gradient: -1.46 mV
equal-weight gap, force: 4.27 nm
equal-weight gap, gradient: 114.0 nm
CHECK OF FREQUENCY SHIFT (relative, at test voltage)
test voltage: 0.3 V; from motion: -9.1121e-05
from -F'/(2k): -9.1003e-05
NEGLECTED EFFECTS
fringing factor, force, gradient: 1.197, 1.122
mode weight, force, gradient: 0.3915, 0.2500
lever tilt: 12 deg
tilted bending lever/apex, force: 0.439
tilted bending lever/apex, gradient: 2.72e-04
cone half-angle: 15 deg; kappa: 0.2432
cone/apex, force: 0.868
cone/apex, gradient: 0.0320
  for cutoff z+2R and z+R/2: 0.0186, 0.0497
null with cone and tilted lever, pad radius z+R, force: 0.217 V
null with cone and tilted lever, pad radius z+R, gradient: 0.484 V
amplitude 5 nm: apex gradient times 1.262
peak voltage: 1.5 V; mean field: 1.50 MV/cm
static deflection at peak voltage: 0.135 nm
gradient/spring constant at peak voltage: 4.55e-03
thermal rms motion at 300 K: 0.0372 nm
log10 tunnelling probability, 5 eV barrier: -92
ALL CHECKS PASSED
```
